The Prange–Nee Lemma and the Force on a Rough Wall

An electron in a channel is held against an insulator at z = 0 and moves freely in the plane of the interface. Its motion along z > 0 obeys

−K ψ'' + V(z) ψ = E ψ, with K = ħ²/2m.

Here m is a constant mass, a prime means d/dz, and V is the smooth potential inside the channel. The insulator is first taken as a hard wall: it is not part of V and enters through the condition ψ(0) = 0. The state is bound, normalized and chosen real, as a bound state in one dimension can be. V is local and does not depend on E. Far from the wall ψ, ψ' and Vψ² vanish. The average of a function g is ⟨g⟩ = ∫ψ² g dz, and the quantity Kψ'(0)² is called the slope term. It has the dimension of a force.

**(a) Prove the Prange–Nee lemma, Kψ'(0)² = ⟨V'⟩. How singular may V be at the wall?**

*Solution.* Multiply the Schrödinger equation, with all terms on one side, by 2ψ':

−2K ψ'ψ'' + 2(V − E) ψψ' = 0.

Since 2ψ'ψ'' = (ψ'²)' and 2ψψ' = (ψ²)', this is

−K(ψ'²)' + (V − E)(ψ²)' = 0.

The product rule gives (V − E)(ψ²)' = [(V − E)ψ²]' − V'ψ², because E is a constant. Hence

d/dz [−Kψ'² + (V − E)ψ²] = V'ψ². (1)

Integrate from 0 to ∞. The bracket vanishes at infinity. At the wall Eψ² = 0, and Vψ² = 0 if V is finite there, so the bracket equals −Kψ'(0)². The left side is the upper value minus the lower one:

0 − [−Kψ'(0)²] = ∫₀^∞ V'ψ² dz.

This is the lemma,

Kψ'(0)² = ⟨V'⟩. (2)

If V diverges at the wall but ψ still starts as ψ'(0)z, the boundary term behaves as z²V. It vanishes for any power weaker than 1/z², a 1/z potential included. In Hartree atomic units (K = 1/2) the lowest state of V = −1/z is ψ = 2z e^(−z), with slope 2 at the wall. The two sides of (2) are

½ · 2² = 2 and ∫₀^∞ 4z²e^(−2z) · (1/z²) dz = 4 · ½ = 2 hartree/bohr.

An attractive potential V = −Kb/z² with 0 < b < 1/4 is too singular. Inserting ψ ∝ zˢ gives s(s − 1) = −b, and even the larger root lies between 1/2 and 1. The slope at the wall is then infinite and (2) loses its meaning. A repulsive 1/z² potential does no such harm: ψ starts with a power above 1, and both sides of (2) are zero.

A uniform force, V = Fz, is the simplest regular case. Then ⟨V'⟩ = F for every state, so all subbands have the same slope at the wall up to sign, however far they extend into the channel.

**(b) The wall is moved inward by a small distance a while V is held fixed. Find the first-order change of the level, and say what the slope term means.**

*Solution.* With the wall at z = a, use the distance from the wall, u = z − a. The electron again lives on u > 0 with a wall at u = 0, but its potential is now V(u + a). All dependence on a has moved from the boundary into the Hamiltonian H(a). For a normalized eigenstate φ,

dE/da = ⟨φ|∂H/∂a|φ⟩ + E d⟨φ|φ⟩/da.

The last term is zero because the norm stays 1. Since ∂V(u + a)/∂a = V'(u + a), at a = 0

dE/da = ⟨V'⟩ = Kψ'(0)². (3)

The slope term is the force with which the electron presses on the wall. The sign is right: an inward displacement squeezes the state and raises its energy. Equation (2) then says that in a stationary state the mean push of the potential toward the wall equals the push on the wall. A classical bouncing particle obeys the same balance. Each impact reverses a momentum p, and during the period T between impacts the potential must restore the change 2p, so the time average of V' is 2p/T, which is the mean force on the wall.

For a rough interface at z = Δ(x, y), with small height and gentle slope, (3) applies at each place. To leading order the electron moves in the plane in a potential Kψ'(0)²Δ(x, y). If Δ_q is the Fourier component of Δ, scattering within the subband by wave vector q has the matrix element

M_q = Kψ'(0)² Δ_q = ⟨V'⟩ Δ_q.

This holds V fixed. The charges that produce V also respond to the roughness, and that response has to be added separately, as screening and related terms.

**(c) What replaces the lemma for scattering between two subbands i and j?**

*Solution.* First find the matrix element. Let the wall be the limit of a step of height U₀, with the same mass on both sides and V(0⁺) = 0. Moving the step inward by Δ adds the energy U₀ in the thin layer 0 < z < Δ. To first order in Δ the matrix element is U₀ψᵢ(0)ψⱼ(0)Δ. Inside the step the wave function decays as e^(κz) toward negative z, with κ² = (U₀ − E)/K, so ψ(0) = ψ'(0)/κ. For large U₀, U₀/(κᵢκⱼ) → K, and the matrix element becomes

Kψᵢ'(0)ψⱼ'(0) Δ.

Now relate it to V. Multiply the equation for ψⱼ by ψᵢ', multiply the equation for ψᵢ by ψⱼ', and add:

−K(ψᵢ'ψⱼ')' + V(ψᵢψⱼ)' − Eⱼψᵢ'ψⱼ − Eᵢψᵢψⱼ' = 0.

Integrate from 0 to ∞. The first term gives +Kψᵢ'(0)ψⱼ'(0). The second, by parts, gives −∫V'ψᵢψⱼ dz. Define D = ∫ψᵢψⱼ' dz. Because ψᵢψⱼ vanishes at both ends, ∫ψᵢ'ψⱼ dz = −D. Therefore

Kψᵢ'(0)ψⱼ'(0) = ∫ψᵢV'ψⱼ dz + (Eᵢ − Eⱼ) D. (4)

For i = j the last term vanishes and (2) returns. For i ≠ j it can be the whole answer. Under a uniform force V' = F, the gradient integral is zero by orthogonality, yet (a) showed that each slope has Kψ'(0)² = F, so the product on the left is ±F.

A less special case is V = z/2 + 2 exp[−(z − 2)²] in atomic units, a ramp with a bump. Diagonalization on a finite-difference grid gives slope terms of 1.343 and 0.290 hartree/bohr for the two lowest states. Their slope product is 0.624, made up of 0.572 from the gradient and 0.052 from the energy difference. Dropping the energy part would here lower the matrix element by 8%.

**(d) A thin film has hard walls at z = 0 and z = L. Does the lemma hold?**

*Solution.* Integrate (1) from 0 to L. Now ψ vanishes at both ends but ψ' does not:

−Kψ'(L)² + Kψ'(0)² = ⟨V'⟩. (5)

The mean gradient fixes the difference of two wall forces, not either one. The lemma in the form (2) therefore needs a single wall, with the state decaying before it meets another.

In a flat film V' = 0, and the lowest state is ψ = √(2/L) sin(πz/L). Its slope at either wall has the square (2/L)(π/L)², so

Kψ'(0)² = 2Kπ²/L³ = 2E/L, since E = Kπ²/L².

For GaAs, with m = 0.067 electron masses, K = 0.5687 eV nm². A 10 nm film then has E = 56.1 meV and a slope term

2 × 56.1 meV / 10 nm = 11.2 meV/nm

at each wall. Equation (2) would have predicted zero, and with it no roughness scattering.

Adding a uniform force of 9.82 meV/nm toward the wall at z = 0 and diagonalizing on a grid gives slope terms of 16.87 meV/nm at the near wall and 7.05 meV/nm at the far wall. Their difference is the applied force, as (5) demands, but the near wall feels 1.7 times that force. In such a film the slopes themselves must be used.

**(e) In a gated p-type channel, N_s electrons per area lie in front of N_dep ionized acceptors per area. Find the slope term in the Hartree approximation, first for one occupied subband and then for several.**

*Solution.* Let ρ(z) be the electron density along z, normalized to 1, and let C(z) = ∫_z^∞ρ be the fraction of electrons beyond z. The depletion layer is taken to be much thicker than the electron layer, so that practically all acceptors lie beyond z. Deep in the semiconductor the field is zero. By Gauss's law the field at z is set by the charge beyond it, −e[N_dep + N_s C(z)] per area. It has magnitude e[N_dep + N_s C(z)]/ε and points away from the wall. The electron, being negative, is pushed toward the wall, so its potential energy rises with z:

V'(z) = (e²/ε)[N_dep + N_s C(z)]. (6)

Here ε is the full permittivity of the semiconductor. With one subband ρ = ψ², and the average needs

∫₀^∞ ρC dz = −∫₀^∞ C'C dz = ½[C(0)² − C(∞)²] = ½,

because C' = −ρ, C(0) = 1 and C(∞) = 0. Hence

Kψ'(0)² = (e²/ε)(N_dep + N_s/2). (7)

The shape of the wave function has dropped out. The half has a plain meaning. Treat each electron as a charged sheet, together with its positive counter-charge at or behind the wall. The field of such a pair exists only between its two sheets, so it acts on electrons closer to the wall and not on those farther out. An electron therefore feels on average half of the others.

With several subbands, apply (2) to each and add with the occupied fractions pᵢ. Since Σpᵢψᵢ² = ρ, the same integral gives

Σ pᵢ Kψᵢ'(0)² = (e²/ε)(N_dep + N_s/2). (8)

Within this model the weighted sum does not depend on temperature at fixed N_s and N_dep. The single terms do.

A local exchange potential v(n), a function of the density n = N_sρ alone, leaves the sum unchanged. Its mean gradient is proportional to

∫₀^∞ n (dv/dn)(dn/dz) dz,

which is the change, between the two ends, of a function of n. As n = 0 at both ends, the integral vanishes. Such a potential alters the levels and the density, but exerts no net force.

**(f) Evaluate the slope term for an electron channel in GaAs with m = 0.067 electron masses, relative permittivity 12.9, N_s = 5.0×10¹¹ cm⁻² and N_dep = 4.5×10¹¹ cm⁻². How far does a wall displacement of 0.3 nm shift the level?**

*Solution.* The density in (7) is

N_dep + N_s/2 = (4.5 + 2.5)×10¹¹ cm⁻² = 7.0×10¹⁵ m⁻².

The effective field, which is the slope term divided by e, is

(1.602×10⁻¹⁹ C × 7.0×10¹⁵ m⁻²)/(12.9 × 8.854×10⁻¹² F/m) = 9.82×10⁶ V/m.

The slope term is thus 9.82 meV/nm, corresponding to 0.098 MV/cm.

This used no wave function. The other side of the lemma comes from solving the Schrödinger equation on a finite-difference grid together with (6), iterated until the density repeats itself, with one subband occupied. The level lies at E₀ = 99.6 meV, measured from V(0) = 0, the electron's mean distance from the wall is 6.2 nm, and the slope at the wall is 0.1314 nm^(−3/2). Then

Kψ'(0)² = 0.5687 eV nm² × (0.1314)² nm⁻³ = 9.82 meV/nm.

For a displacement of 0.3 nm, (3) gives 9.82 × 0.3 = 2.95 meV. Diagonalizing with the wall moved inward and the potential held fixed gives 2.91 meV, 1.3% less. The sign of the difference follows from second-order perturbation theory in V(u + a) − V(u) = aV' + ½a²V'' + …:

E(a) − E₀ = a⟨V'⟩ + a²[½⟨V''⟩ − Σₙ |⟨n|V'|0⟩|²/(Eₙ − E₀)] + …

By (6), V'' = −(e²/ε)N_sρ is nowhere positive, and the sum lowers a ground state. Both corrections reduce the shift.

**(g) The real barrier has finite height U₀ and its own mass m_b. Which side of the lemma still gives the interface force?**

*Solution.* Take the potential for z < 0 as a constant U₀, and set V(0⁺) = 0. Integrating (1) over z > 0, now with ψ(0) ≠ 0, gives

Kψ'(0⁺)² + Eψ(0)² = ∫_{z>0} V'ψ² dz. (9)

In the barrier ψ decays with κ = √[(U₀ − E)/K_b], where K_b = ħ²/2m_b. Both ψ and ψ'/m are continuous, so Kψ'(0⁺) = K_bκψ(0). The ratio of the second term in (9) to the first is

Eψ(0)²/[Kψ'(0⁺)²] = EK/(K_b²κ²) = (m_b/m) E/(U₀ − E). (10)

It vanishes as U₀ → ∞, which recovers (2). A heavy barrier mass makes the approach slower.

Now move the interface by a, holding V and the level U₀ fixed. In the coordinate u = z − a, the barrier and the mass step stay in place and only V(u + a) changes, so the argument of (b) gives

dE/da = ∫_{z>0} V'ψ² dz. (11)

The gradient side therefore remains the force on the interface. In-plane motion with a fixed wave vector adds no term to (11), because the mass step stays in place in the coordinate u. When roughness scattering turns the in-plane motion from k to k' of equal length, the mass step does add a term to the matrix element, (K − K_b)(k² − k·k')ψ(0)²Δ to first order. It is left out here; in the example below, at the Fermi wave vector for the N_s of (f), it reaches about 3% of the gradient side, for backscattering. By (9) the slope term falls below the gradient side when E > 0, as in a channel where V rises from its value at the wall.

Rough values for an aluminium-oxide barrier are U₀ = 3 eV and m_b = 0.25 electron masses. Replace the channel potential by a uniform force F = 9.82 meV/nm. The solution for z > 0 is then an Airy function, and matching it to the decaying wave gives E = 80.7 meV, against 88.8 meV for a hard wall. Equation (10) becomes

(0.25/0.067) × 80.7/(3000 − 80.7) = 0.103.

The slope term is 0.905F, whereas the shift per displacement is 0.999F. The small remainder in the latter is the probability of finding the electron in the barrier, where V' = 0 in this model. Using the slope from a soft-wall calculation in the hard-wall formula would here make the matrix element 9% too small, and the scattering rate, which goes as its square, about 18% too small.

**(h) How well does the model of (f) describe a real GaAs channel under an oxide gate?**

*Solution.* The inputs are rough typical values. The electron density is modest, since gated channels also run at several 10¹² cm⁻². Acceptors of 10¹⁶ cm⁻³ would give a depletion layer 450 nm thick, far wider than the channel, and the acceptors lying within the channel lower the mean gradient by 0.9%. At 77 K, occupying the levels by Fermi statistics puts 0.1% of the electrons in higher subbands. At 300 K, with both densities held fixed, this becomes 15%; the slope term of the lowest subband rises to 10.16 meV/nm, while the weighted sum (8) stays at 9.82. If the oxide is much thicker than the channel, the unequal permittivities of GaAs and oxide (about 9) add a repulsive image potential proportional to 1/z. Added to the fixed channel potential, it lowers the slope term by 4%. A metal gate behind the oxide adds an attractive image, which weakens this change and, for an oxide thinner than about 4 nm, turns it into a rise, of about 8% at 1 nm. The 4% is not a correction to the force on the interface: for a thick oxide the image potential moves with the interface, so by the argument of (b) only the gradient of the channel potential enters dE/da. The image of a metal gate is different, because the gate stays in place and the oxide thickness changes with a; unscreened, it makes dE/da exceed the mean channel gradient by about 2% for an 8 nm oxide and 12% for a 1 nm oxide. The constant mass is a weaker assumption. With the dispersion E(1 + αE) = ħ²k²/2m, the ratio of momentum to velocity is m(1 + 2αE). The two-band estimate α = (1 − 0.067)²/(1.42 eV), with 1.42 eV the band gap, makes this mass 12% larger at the kinetic energy E₀ that the electron has at the wall. That is the change of the mass, not an error of the same size in the force. The argument of (b) does not depend on the form of the kinetic term, so for a hard wall the force is still ⟨V'⟩, and (6) gives it the same value. What changes is its link to the slope: Kψ'(0)² with the constant m is then larger than the force, by an amount that depends on how the envelope function is defined. It is about 11% if the dispersion is used as the kinetic operator on standing waves that vanish at the wall, and about 6% in a two-band envelope equation with an energy-dependent mass and both components normalized. The largest field in the channel, e(N_dep + N_s)/ε = 0.13 MV/cm, is about a third of a rough breakdown field of 0.4 MV/cm.

Real oxide interfaces on GaAs also hold trapped charge. Charge at or behind the wall does not enter (6) when N_s and N_dep are given, so it leaves the mean force alone, but it scatters electrons in its own right. The 9.82 meV/nm found here is the bare coupling to roughness. A mobility would further require the roughness spectrum, the screening and the other scattering processes.
